**Phonon wavevector window for a 0.30 eV electron in GaAs**

An electron with wavevector *k* that emits a phonon of fixed energy ħω and is left with wavevector *k′* can emit only wavevectors *q* between *k* − *k′* and *k* + *k′*. For a parabolic mass of 0.067 electron masses and 36 meV phonons, the output gives a window from 0.045 to 1.41 nm⁻¹. The program asserts these edges against a search over *q* and angle for energy-conserving events, and does the same for absorption, for each step of an eight-phonon cascade and for a nonparabolic band. It also asserts the emission cone from explicit final-state vectors, and the logarithmic distribution for Fröhlich coupling by quadrature over final directions. The lowest electron energy that can reabsorb a given phonon is compared with a search in energy, and the fraction of modes in the window with a count in a finite crystal. The output shows that the window holds about 0.21 % of the modes of the branch. With a nonparabolicity of 0.6 eV⁻¹ the lower edge rises by 24 % and the upper edge by 8 %, relative to the parabolic values.

## Check in Python

```python
# Result under test: an electron of energy E in a parabolic band that emits a
# phonon of fixed energy w can only emit wavevectors k - kf <= q <= k + kf.
# k, kf: electron wavevector before and after emission; ka: after absorption.
# q0: wavevector of an electron whose energy equals one phonon energy.
# Internal units: energy in eV, wavevector in 1/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

E = 0.30
w = 0.036
mass_ratio = 0.067
lattice = 0.565
alpha = 0.6
mass = mass_ratio * const.m_e
h2m = const.hbar**2 / (2 * mass) / const.e * 1e18
STEP = 1e-4


def band(k, nonpar=0.0):
    """Electron energy at wavevector k; nonpar is the Kane parameter in 1/eV."""
    g = h2m * k**2
    return 2 * g / (1 + np.sqrt(1 + 4 * nonpar * g))


def wavevector(energy, nonpar=0.0):
    return np.sqrt(energy * (1 + nonpar * energy) / h2m)


def edges(energy, change, nonpar=0.0):
    """Window edges from the derived formula."""
    a = wavevector(energy, nonpar)
    b = wavevector(energy + change, nonpar)
    return abs(a - b), a + b


def searched_edges(energy, change, nonpar=0.0):
    """Window edges found by scanning q and angle for energy conservation."""
    k_start = brentq(lambda x: band(x, nonpar) - energy, 0.0, 5.0)
    q = STEP * np.arange(1, 20001)
    c = np.linspace(-1, 1, 21)[:, None]
    k_end = np.sqrt(np.maximum(k_start**2 + q**2 - 2 * k_start * q * c, 0))
    mismatch = band(k_end, nonpar) - (energy + change)
    allowed = (mismatch.min(axis=0) <= 0) & (mismatch.max(axis=0) >= 0)
    found = q[allowed]
    # the allowed values must form one unbroken interval
    assert len(found) == round((found[-1] - found[0]) / STEP) + 1
    return found[0], found[-1]


def check_edges(energy, change, nonpar=0.0):
    formula = edges(energy, change, nonpar)
    search = searched_edges(energy, change, nonpar)
    # the search resolves an edge to one grid step
    assert np.allclose(formula, search, rtol=0, atol=1.01 * STEP)
    return formula


k = wavevector(E)
kf = wavevector(E - w)
ka = wavevector(E + w)
q0 = np.sqrt(2 * mass * w * const.e) / const.hbar * 1e-9
qmin, qmax = check_edges(E, -w)
amin, amax = check_edges(E, w)
nmin, nmax = check_edges(E, -w, alpha)
search_low, search_high = searched_edges(E, -w)

# Geometric mean of the searched edges, for emission at two energies
for energy in (E, 0.5 * E):
    low, high = searched_edges(energy, -w)
    assert abs(np.sqrt(low * high) / q0 - 1) < 3e-3  # grid error of lower edge
low, high = searched_edges(E, w)
assert abs(np.sqrt(low * high) / q0 - 1) < 3e-3

# Approximate lower edge: phonon frequency over electron velocity,
# with the velocity from a numerical derivative of the band
dk = 1e-5
slope = (band(k + dk) - band(k - dk)) / (2 * dk)
q_fast = w / slope
assert abs(q_fast / (q0**2 / (2 * k)) - 1) < 1e-6
velocity = slope * const.e * 1e-9 / const.hbar

# Emission cone from explicit final-state vectors
phi = np.linspace(0, np.pi, 200001)
qx = k - kf * np.cos(phi)
qy = kf * np.sin(phi)
theta = np.arctan2(qy, qx)
widest = np.argmax(theta)
cone = np.degrees(np.arccos(np.sqrt(w / E)))
assert abs(np.degrees(theta[widest]) - cone) < 1e-5
assert abs(np.hypot(qx[widest], qy[widest]) - q0) < 1e-3


def log_share(a, b):
    return np.log(b / a) / np.log(qmax / qmin)


def direct_share(a, b):
    """Share of emissions with a < q < b, summed over final directions."""
    def cosine(q):
        return np.clip((k**2 + kf**2 - q**2) / (2 * k * kf), -1, 1)

    def weight(mu):
        return 1 / (k**2 + kf**2 - 2 * k * kf * mu)
    part = quad(weight, cosine(b), cosine(a), limit=300)[0]
    return part / quad(weight, -1, 1, limit=300)[0]


# Cascade of emissions: every window checked by search, and nested
energies = []
energy = E
while energy > w:
    energies.append(energy)
    energy -= w
final_energy = energy
searched = [searched_edges(e, -w) for e in energies]
windows = [check_edges(e, -w) for e in energies]
for outer, inner in zip(searched[:-1], searched[1:]):
    assert outer[0] < inner[0] < q0 < inner[1] < outer[1]
cmin, cmax = windows[-1]

below_q0 = log_share(qmin, q0)
common = log_share(cmin, cmax)
assert abs(direct_share(qmin, q0) - below_q0) < 1e-7
assert abs(direct_share(cmin, cmax) - common) < 1e-7
assert abs(below_q0 - 0.5) < 1e-9


def absorb_threshold(q):
    return h2m / 4 * (q - q0**2 / q)**2


def searched_threshold(q):
    """Lowest electron energy on a grid that can absorb phonon q."""
    grid = np.arange(0, 0.4, 1e-5)
    start = np.sqrt(grid / h2m)
    lowest = band(np.abs(start - q)) - grid - w
    highest = band(start + q) - grid - w
    return grid[(lowest <= 0) & (highest >= 0)][0]


for q in (1.001 * qmin, 0.1, 0.2, 0.5, 1.0, 0.999 * qmax):
    assert abs(searched_threshold(q) - absorb_threshold(q)) < 1.1e-5
assert abs(absorb_threshold(qmin) - (E - w)) < 1e-9
assert abs(absorb_threshold(qmax) - (E - w)) < 1e-9
assert absorb_threshold(q0) < 1e-12

# Fraction of the modes of one branch inside the window, and explicit count
zone_edge = 2 * np.pi / lattice
zone_volume = (2 * np.pi)**3 / (lattice**3 / 4)
fraction = 4 * np.pi / 3 * (qmax**3 - qmin**3) / zone_volume
cell = lattice / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
reciprocal = 2 * np.pi * np.linalg.inv(cell).T
cells_per_side = 200
n = np.arange(-22, 23)
index = np.stack(np.meshgrid(n, n, n, indexing="ij"), axis=-1).reshape(-1, 3)
length = np.linalg.norm(index @ reciprocal / cells_per_side, axis=1)
inside = (length >= qmin) & (length <= qmax)
assert np.abs(index[inside]).max() < 22
counted = inside.sum() / cells_per_side**3
assert abs(counted / fraction - 1) < 0.02  # surface error of a finite count

print(f"electron energy E: {E:.2f} eV")
print(f"phonon energy: {1000 * w:.0f} meV")
print(f"effective mass: {mass_ratio:.3f} electron masses")
print(f"hbar^2/(2m): {h2m:.5f} eV nm^2")
print(f"phonon energy / E: {w / E:.4f}")
print(f"k before emission: {k:.4f} 1/nm")
print(f"k' after emission: {kf:.4f} 1/nm")
print(f"EMISSION q_min: {qmin:.4f} 1/nm = {qmin * 1e7:.3e} 1/cm")
print(f"EMISSION q_max: {qmax:.4f} 1/nm = {qmax * 1e7:.3e} 1/cm")
print(f"q_max / q_min: {qmax / qmin:.2f}")
print(f"searched q_min, q_max: {search_low:.4f}, {search_high:.4f} 1/nm")
print(f"search grid step: {STEP:.4f} 1/nm")
print(f"q0, geometric mean of the edges: {q0:.4f} 1/nm")
print(f"electron velocity: {velocity:.3e} m/s")
print(f"fast-electron estimate of q_min: {q_fast:.4f} 1/nm")
print(f"estimate relative to q_min: {100 * (q_fast / qmin - 1):.1f} %")
print(f"largest emission angle: {cone:.1f} degrees")
print(f"k'' after absorption: {ka:.4f} 1/nm")
print(f"ABSORPTION q_min: {amin:.4f} 1/nm")
print(f"ABSORPTION q_max: {amax:.4f} 1/nm")
print(f"Froehlich share of emission below q0: {below_q0:.3f}")
print(f"reabsorption threshold at window edges: {absorb_threshold(qmin):.3f} eV")
print(f"reabsorption threshold at q = 0.1 1/nm: {absorb_threshold(0.1):.4f} eV")
print(f"reabsorption threshold at q = 0.5 1/nm: {absorb_threshold(0.5):.4f} eV")
print(f"emissions possible in the cascade: {len(energies)}")
print(f"energy before last emission: {energies[-1]:.3f} eV")
print(f"energy after last emission: {final_energy:.3f} eV")
print(f"last emission window: {cmin:.4f} to {cmax:.4f} 1/nm")
print(f"share of first emission inside last window: {common:.3f}")
print(f"lattice constant: {lattice:.3f} nm")
print(f"zone edge 2 pi/a: {zone_edge:.2f} 1/nm")
print(f"q_max / zone edge: {qmax / zone_edge:.3f}")
print(f"fraction of branch modes in window: {100 * fraction:.3f} %")
print(f"same fraction by counting modes: {100 * counted:.3f} %")
print(f"nonparabolicity alpha: {alpha:.1f} 1/eV")
print(f"nonparabolic k: {wavevector(E, alpha):.4f} 1/nm")
print(f"nonparabolic k': {wavevector(E - w, alpha):.4f} 1/nm")
print(f"nonparabolic emission q_min: {nmin:.4f} 1/nm")
print(f"nonparabolic emission q_max: {nmax:.4f} 1/nm")
print(f"nonparabolic change of q_min: {100 * (nmin / qmin - 1):.1f} %")
print(f"nonparabolic change of q_max: {100 * (nmax / qmax - 1):.1f} %")
print("finished without a failed check")
```

Printed output:

```
electron energy E: 0.30 eV
phonon energy: 36 meV
effective mass: 0.067 electron masses
hbar^2/(2m): 0.56865 eV nm^2
phonon energy / E: 0.1200
k before emission: 0.7263 1/nm
k' after emission: 0.6814 1/nm
EMISSION q_min: 0.0450 1/nm = 4.497e+05 1/cm
EMISSION q_max: 1.4077 1/nm = 1.408e+07 1/cm
q_max / q_min: 31.30
searched q_min, q_max: 0.0450, 1.4076 1/nm
search grid step: 0.0001 1/nm
q0, geometric mean of the edges: 0.2516 1/nm
electron velocity: 1.255e+06 m/s
fast-electron estimate of q_min: 0.0436 1/nm
estimate relative to q_min: -3.1 %
largest emission angle: 69.7 degrees
k'' after absorption: 0.7687 1/nm
ABSORPTION q_min: 0.0423 1/nm
ABSORPTION q_max: 1.4950 1/nm
Froehlich share of emission below q0: 0.500
reabsorption threshold at window edges: 0.264 eV
reabsorption threshold at q = 0.1 1/nm: 0.0404 eV
reabsorption threshold at q = 0.5 1/nm: 0.0198 eV
emissions possible in the cascade: 8
energy before last emission: 0.048 eV
energy after last emission: 0.012 eV
last emission window: 0.1453 to 0.4358 1/nm
share of first emission inside last window: 0.319
lattice constant: 0.565 nm
zone edge 2 pi/a: 11.12 1/nm
q_max / zone edge: 0.127
fraction of branch modes in window: 0.212 %
same fraction by counting modes: 0.211 %
nonparabolicity alpha: 0.6 1/eV
nonparabolic k: 0.7890 1/nm
nonparabolic k': 0.7333 1/nm
nonparabolic emission q_min: 0.0557 1/nm
nonparabolic emission q_max: 1.5223 1/nm
nonparabolic change of q_min: 23.8 %
nonparabolic change of q_max: 8.1 %
finished without a failed check
```
